# Oscillating thickness profile ahead of a retracting film edge: verification in Python

```python
# RESULT UNDER TEST: ahead of a film edge that retracts quasi-steadily by
# surface diffusion, the thickness disturbance u = h - H oscillates; successive
# extrema alternate in sign and shrink by exp(-pi/sqrt(3)).
# Symbols: H film thickness, V edge speed, B surface-diffusion coefficient
# (length^4/time), L = (B/V)^(1/3) decay length scale, X retracted distance.
# The film lies on the side of increasing coordinate; the edge moves that way.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy import sparse
from scipy.integrate import solve_ivp

factor = np.exp(-np.pi / np.sqrt(3))
spacing = 2 * np.pi / np.sqrt(3)          # in units of L
print(f"predicted shrink factor exp(-pi/sqrt3) = {factor:.5f}")
print(f"predicted spacing of extrema = {spacing:.4f} L")

# --- linearisation of the full surface-diffusion law, done symbolically ---
x, eps, thick, coef = sp.symbols("x epsilon H B", positive=True)
u = sp.Function("u")(x)
h = thick + eps * u
slope = sp.diff(h, x)
curv = sp.diff(h, x, 2) / (1 + slope**2) ** sp.Rational(3, 2)
rate = -coef * sp.diff(sp.diff(curv, x) / sp.sqrt(1 + slope**2), x)
first = sp.diff(rate, eps).subs(eps, 0).doit()
second = sp.diff(rate, eps, 2).subs(eps, 0).doit()
assert sp.simplify(first + coef * sp.diff(u, x, 4)) == 0
assert sp.simplify(second) == 0

# --- decaying exponents for a steadily retracting or advancing edge ---
# Steady advance needs a matter source at the edge. An edge that advances
# without one, in unsteady motion, can also have an oscillating profile ahead.
retreat = np.roots([1, 0, 0, -1])
advance = np.roots([1, 0, 0, 1])
ahead_retreat = retreat[retreat.real < 0]
ahead_advance = advance[advance.real < 0]
assert len(ahead_retreat) == 2 and np.all(abs(ahead_retreat.imag) > 0.5)
assert len(ahead_advance) == 1 and abs(ahead_advance[0].imag) < 1e-12
print(f"retracting edge: decaying exponents x L = "
      f"{ahead_retreat[0].real:.4f} +/- {abs(ahead_retreat[0].imag):.4f} i")
print(f"advancing edge: decaying exponent x L = {ahead_advance[0].real:.4f}")


# --- full nonlinear steady profile, integrated from far ahead to the edge ---
# Lengths in units of L; state = (h - H, tangent angle, curvature);
# in arc length s the steady law reads d(curvature)/ds = h - H.
def steady_extrema(start):
    def rhs(s, state):
        return [np.sin(state[1]), state[2], state[0]]

    def flat(s, state):
        return state[1]

    def steep(s, state):
        return abs(state[1]) - 1.0
    steep.terminal = True
    sol = solve_ivp(rhs, (0, -80), [start, start, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-18, max_step=0.2,
                    events=[flat, steep])
    return sol.t_events[0], sol.y_events[0][:, 0]


start = 1e-10
position, height = steady_extrema(start)
# keep extrema where the start-up transient has died and slopes are small
clean = (position < -14) & (abs(height) < 1e-3)
ratios = height[clean][:-1] / height[clean][1:]
gaps = -np.diff(position[clean])
assert len(ratios) >= 2
assert np.all(abs(ratios / -factor - 1) < 1e-4)
assert np.all(abs(gaps / spacing - 1) < 1e-4)
print(f"nonlinear steady profile: signed ratio of extrema = {ratios[-1]:.5f}")
print(f"nonlinear steady profile: spacing = {gaps[-1]:.4f} L")


# --- time-dependent retraction with a free contact line, small slopes ---
# Units: height H, length H/m, time (H/m)^4/B, where m is the edge slope.
# At the edge: h = 0, slope 1, zero flux. Frame moves with the edge.
def retract(dy, times, length=160.0):
    n = int(round(length / dy)) - 1
    y = dy * np.arange(1, n + 1)
    d1 = sparse.diags([-1.0, 1.0], [-1, 1], shape=(n, n)).tocsc() / (2 * dy)
    d4 = sparse.diags([1.0, -4.0, 6.0, -4.0, 1.0], [-2, -1, 0, 1, 2],
                      shape=(n, n)).tolil()
    d4[0, 0] = 7.0                         # ghost node from the edge slope
    d4 = d4.tocsc() / dy**4
    b1, b4, grad = np.zeros(n), np.zeros(n), np.zeros(n)
    b1[-1] = 1 / (2 * dy)
    b4[0], b4[-2], b4[-1] = -2 * dy / dy**4, 1 / dy**4, -3 / dy**4
    grad[0], grad[1] = -8 / dy**4, 2 / dy**4
    grad_row = sparse.csr_matrix(grad.reshape(1, -1))

    def speed(film):                       # keeps h = 0 at the moving edge
        return grad @ film + 4 / dy**3

    def rhs(t, film):
        return speed(film) * (d1 @ film + b1) - (d4 @ film + b4)

    def jac(t, film):
        column = sparse.csc_matrix((d1 @ film + b1).reshape(-1, 1))
        return (speed(film) * d1 - d4 + column @ grad_row).tocsc()

    def excess(film):
        return dy * (np.sum(film - 1) - 0.5)

    film0 = np.minimum(y, 1.0)
    t_eval = np.array([f * t for t in times for f in (0.98, 1.0, 1.02)])
    sol = solve_ivp(rhs, (0, t_eval[-1]), film0, method="BDF", jac=jac,
                    t_eval=t_eval, rtol=1e-8, atol=1e-11)
    assert sol.success
    rows = []
    for i, t in enumerate(times):
        before, film, after = (sol.y[:, 3 * i + j] for j in range(3))
        v_mass = (excess(after) - excess(before)) / (0.04 * t)
        turn = np.diff(film)
        idx = np.where(turn[1:] * turn[:-1] < 0)[0][:3] + 1
        rim, valley, hump = film[idx] - 1
        assert rim > 0 > valley and hump > 0 and film.min() > 0
        rows.append(dict(t=t, X=excess(film) - excess(film0), v=v_mass,
                         v_edge=speed(film), L=v_mass ** (-1 / 3), rim=rim,
                         valley=valley, ratio=-hump / valley,
                         rim_ratio=-valley / rim))
    return rows


times = [1e2, 1e3, 1e4]
fine, coarse = retract(0.25, times), retract(0.5, times)
print("simulation units: height H, length H/m, time (H/m)^4/B")
for r in fine:
    r["power"] = r["v"] * r["t"] / r["X"]
    r["area"] = r["L"] ** 2 / r["X"]
    print(f"t={r['t']:.0f}: X={r['X']:.2f}, L={r['L']:.2f}, "
          f"dlnX/dlnt={r['power']:.3f}, L^2/X={r['area']:.3f}")
    print(f"   rim {r['rim']:+.3f} H, valley {r['valley']:+.4f} H, "
          f"valley/rim {r['rim_ratio']:.4f}, hump/valley {r['ratio']:.4f}")
    assert abs(r["v_edge"] / r["v"] - 1) < 0.03     # mass conservation
miss = [abs(r["ratio"] / factor - 1) for r in fine]
assert miss[0] > miss[1] > miss[2] and miss[2] < 0.3
off_power = [abs(r["power"] - 0.4) for r in fine]
assert off_power[0] > off_power[2] and off_power[2] < 0.1
off_area = [abs(r["area"] - 1) for r in fine]
assert off_area[0] > off_area[1] > off_area[2] and off_area[2] < 0.4
mesh_shift = abs(coarse[-1]["ratio"] / fine[-1]["ratio"] - 1)
assert mesh_shift < 0.02
print(f"last hump/valley differs from steady factor by {100*miss[2]:.1f} %")
print(f"its shift on halving the mesh = {100*mesh_shift:.3f} %")

# --- worked example: rough regime of a gold film on silica ---
temp, film_nm, v_nm, depth_nm = 873.0, 20.0, 0.1, 10.0
diff_cm2, gamma, lattice_nm = 1e-8, 1.4, 0.408
omega = (lattice_nm * 1e-9) ** 3 / 4
kt = const.k * temp
b_si = diff_cm2 * 1e-4 * gamma * omega ** (4 / 3) / kt
l_si = (b_si / (v_nm * 1e-9)) ** (1 / 3)
l_nm = l_si * 1e9
print(f"example: T={temp:.0f} K, H={film_nm:.0f} nm, V={v_nm} nm/s, "
      f"valley depth={depth_nm:.0f} nm")
print(f"D_s={diff_cm2:.0e} cm2/s, gamma={gamma} J/m2, "
      f"lattice constant={lattice_nm} nm")
print(f"atomic volume = {omega*1e27:.5f} nm^3, kT = {kt/const.e:.5f} eV")
print(f"B = {b_si*1e36:.4e} nm^4/s")
print(f"L = {l_nm:.1f} nm, L/H = {l_nm/film_nm:.2f}")
print(f"spacing of extrema = {spacing*l_nm:.0f} nm")
print(f"envelope 1/e length 2L = {2*l_nm:.0f} nm")
hump_nm = depth_nm * factor
print(f"next hump = +{hump_nm:.3f} nm")
print(f"second valley = -{hump_nm*factor:.3f} nm")

# --- estimates of what the linear steady model leaves out ---
# The stress and the Hamaker constant are assumed values. 50 MPa presumes a
# largely relaxed film: the elastic ratio grows as stress squared and is of
# order one at the unrelaxed thermal mismatch stress, about 1 GPa.
# 0.62 eV is low for gold; 1.5 to 2.5 eV gives a ratio of 0.11 to 0.18.
target = depth_nm / l_nm
pick = np.where((height < 0) & (abs(height) < 0.05))[0][-1]
for _ in range(8):
    start *= target / abs(height[pick])
    position, height = steady_extrema(start)
assert abs(height[pick] / -target - 1) < 1e-6
hump_full = height[pick - 1] * l_nm
slope_shift = abs(hump_full / hump_nm - 1)
assert slope_shift < 0.01
print(f"finite slope: hump from nonlinear profile = {hump_full:.4f} nm, "
      f"shift {100*slope_shift:.3f} %")
print(f"(111) layer spacing = {lattice_nm/np.sqrt(3):.3f} nm")
groove_slope = 0.14
print(f"time L/V = {l_nm/v_nm:.0f} s")
print(f"grain groove scale, slope {groove_slope}: {groove_slope*l_nm:.0f} nm")
wave = np.sqrt(3) / (2 * l_si)
stress, modulus = 50e6, 80e9
print(f"stress {stress/1e6:.0f} MPa, modulus {modulus/1e9:.0f} GPa: "
      f"elastic/capillary = {stress**2/(modulus*gamma*wave):.1e}")
hamaker, thin = 1e-19, (film_nm - depth_nm) * 1e-9
vdw = hamaker / (2 * np.pi * thin**4) / (gamma * wave**2)
print(f"van der Waals/capillary at valley, Hamaker "
      f"{hamaker/const.e:.2f} eV: {vdw:.1e}")
pressure_torr, mass = 1e-11, 197 * const.atomic_mass
flux = pressure_torr * const.torr / np.sqrt(2 * np.pi * mass * kt)
loss_nm = flux * omega * (l_nm / v_nm) * 1e9
print(f"evaporation at {pressure_torr:.0e} Torr in time L/V: {loss_nm:.1e} nm")
print("tests ok")
```

Output:

```
predicted shrink factor exp(-pi/sqrt3) = 0.16303
predicted spacing of extrema = 3.6276 L
retracting edge: decaying exponents x L = -0.5000 +/- 0.8660 i
advancing edge: decaying exponent x L = -1.0000
nonlinear steady profile: signed ratio of extrema = -0.16303
nonlinear steady profile: spacing = 3.6276 L
simulation units: height H, length H/m, time (H/m)^4/B
t=100: X=5.08, L=3.29, dlnX/dlnt=0.551, L^2/X=2.132
   rim +0.947 H, valley -0.1002 H, valley/rim 0.1058, hump/valley 0.1191
t=1000: X=16.46, L=5.03, dlnX/dlnt=0.479, L^2/X=1.534
   rim +1.884 H, valley -0.2264 H, valley/rim 0.1202, hump/valley 0.1286
t=10000: X=47.40, L=7.80, dlnX/dlnt=0.444, L^2/X=1.285
   rim +3.397 H, valley -0.4496 H, valley/rim 0.1324, hump/valley 0.1369
last hump/valley differs from steady factor by 16.0 %
its shift on halving the mesh = 0.157 %
example: T=873 K, H=20 nm, V=0.1 nm/s, valley depth=10 nm
D_s=1e-08 cm2/s, gamma=1.4 J/m2, lattice constant=0.408 nm
atomic volume = 0.01698 nm^3, kT = 0.07523 eV
B = 5.0690e+05 nm^4/s
L = 171.8 nm, L/H = 8.59
spacing of extrema = 623 nm
envelope 1/e length 2L = 344 nm
next hump = +1.630 nm
second valley = -0.266 nm
finite slope: hump from nonlinear profile = 1.6304 nm, shift 0.005 %
(111) layer spacing = 0.236 nm
time L/V = 1718 s
grain groove scale, slope 0.14: 24 nm
stress 50 MPa, modulus 80 GPa: elastic/capillary = 4.4e-03
van der Waals/capillary at valley, Hamaker 0.62 eV: 4.5e-02
evaporation at 1e-11 Torr in time L/V: 2.5e-04 nm
tests ok
```
